# Apparent ionisation energy of a donor with excited states

The mass-action constant $K$ of donor ionisation can be plotted as $\ln(KT^{-3/2})$ against $1/kT$, and the slope read as an ionisation energy. If the neutral donor has thermally populated excited states, this slope energy lies below the ground-state ionisation energy by the mean excitation energy of the neutral centre. The derivation below treats one class of donors first and then donors spread over inequivalent lattice sites.

## Premises and conventions

Let $k$ be Boltzmann's constant, $\beta=1/kT$, $\mu$ the Fermi level and $E_c$ the conduction-band edge. Arguments of logarithms are numerical values in fixed units.

1. The crystal is in thermal equilibrium. The conduction band is parabolic with a density-of-states mass $m_d$ that includes all equivalent minima, and its electrons obey Boltzmann statistics. $E_c$ and $m_d$ do not depend on temperature.
2. A donor is either ionised, D$^+$, or neutral, D$^0$, with one more electron. Donors are independent of each other.
3. D$^+$ has one level of degeneracy $g_+$. D$^0$ has a finite number of bound levels $i=0,1,\dots$ with degeneracies $g_i$ and energies $\varepsilon_i$ above the ground level, so that $\varepsilon_0=0$ and $0<\varepsilon_i<E_D$ for $i\ge1$. There is at least one excited level.
4. $E_D$ is the energy needed to take the electron from the ground level of D$^0$ to the band edge. It and the $\varepsilon_i$ do not depend on temperature. The lattice does not relax on ionisation, so $E_D$ is also the optical threshold for ionising the ground level.

## The mass-action constant

The density of states at energy $x$ above the band edge is $(2m_d/\hbar^2)^{3/2}\sqrt{x}/2\pi^2$. Multiplying it by the Boltzmann factor and integrating gives the electron concentration

$$
n=\frac{1}{2\pi^2}\left(\frac{2m_d}{\hbar^2}\right)^{3/2}e^{-\beta(E_c-\mu)}\int_0^\infty \sqrt{x}\,e^{-\beta x}\,dx .
$$

The integral equals $\sqrt{\pi}/(2\beta^{3/2})$. Hence

$$
n=N_c\,e^{-\beta(E_c-\mu)},\qquad N_c=2\left(\frac{m_dkT}{2\pi\hbar^2}\right)^{3/2}.
$$

For the donor, take the energy of D$^+$ as zero. By premise 4, level $i$ of D$^0$ then has energy $E_c-E_D+\varepsilon_i$. It contains one more electron, so each of its states has the grand-canonical weight $e^{-\beta(E_c-E_D+\varepsilon_i-\mu)}$. Each state of D$^+$ has weight 1. Summing over states gives the ratio of concentrations

$$
\frac{N^+}{N^0}=\frac{g_+}{\sum_i g_i e^{-\beta\varepsilon_i}}\,e^{\beta(E_c-E_D-\mu)} .
$$

Define the effective degeneracy ratio

$$
g_{\rm eff}(T)=\frac{1}{g_+}\sum_i g_i e^{-\beta\varepsilon_i}.
$$

Multiplication by $n$ cancels both $\mu$ and $E_c$:

$$
K\equiv\frac{nN^+}{N^0}=\frac{N_c\,e^{-\beta E_D}}{g_{\rm eff}(T)} .
$$

The Fermi level has dropped out, so $K$ is a function of temperature alone and does not depend on doping or compensation.

## The slope energy

Since $N_c$ is proportional to $T^{3/2}$, the product $N_cT^{-3/2}$ is a constant, $B$. Therefore

$$
\ln(KT^{-3/2})=\ln B-\beta E_D-\ln g_{\rm eff}.
$$

Differentiating the sum in $g_{\rm eff}$ term by term gives

$$
-\frac{d\ln g_{\rm eff}}{d\beta}=\frac{\sum_i g_i\varepsilon_i e^{-\beta\varepsilon_i}}{\sum_i g_i e^{-\beta\varepsilon_i}}=\langle\varepsilon\rangle .
$$

The fractions $g_ie^{-\beta\varepsilon_i}/\sum_l g_le^{-\beta\varepsilon_l}$ are the probabilities of finding a neutral centre in level $i$. Thus $\langle\varepsilon\rangle$ is the mean excitation energy of the neutral centre, and the constant $g_+$ does not enter it. The slope energy is

$$
E_s(T)\equiv-\frac{d\ln(KT^{-3/2})}{d\beta}=E_D-\langle\varepsilon\rangle .
$$

At any finite positive temperature the excited levels have positive probability, so $\langle\varepsilon\rangle>0$ and $E_s<E_D$. Since every $\varepsilon_i$ is smaller than $E_D$, the slope energy remains positive.

The sign has a direct meaning. The slope measures the mean energy needed to ionise a neutral centre, apart from the temperature dependence of $N_c$. A centre that is already excited needs $E_D-\varepsilon_i$ instead of $E_D$, and averaging over neutral centres gives $E_D-\langle\varepsilon\rangle$.

A second differentiation yields

$$
\frac{d\langle\varepsilon\rangle}{d\beta}=-\left(\langle\varepsilon^2\rangle-\langle\varepsilon\rangle^2\right)<0 .
$$

The bias therefore grows with temperature. As $T\to0$ it vanishes, because each excited-state term contains a factor $e^{-\beta\varepsilon_i}$ with $\varepsilon_i>0$.

## A straight-line fit over several temperatures

A fit with a constant degeneracy ratio and a free intercept puts one straight line through values $y_a=\ln(K_aT_a^{-3/2})$ at $m$ temperatures, not all equal. Let $\bar\beta$ and $\bar y$ be the means of $\beta_a$ and $y_a$. The unweighted least-squares energy is

$$
E_{\rm fit}=-\frac{\sum_a(\beta_a-\bar\beta)(y_a-\bar y)}{\sum_a(\beta_a-\bar\beta)^2}.
$$

Expanding the products shows that

$$
\sum_{a<b}(\beta_a-\beta_b)(y_a-y_b)=m\sum_a(\beta_a-\bar\beta)(y_a-\bar y),
$$

and the same identity with $y$ replaced by $\beta$ transforms the denominator. Hence

$$
E_{\rm fit}=\frac{\sum_{a<b}(\beta_a-\beta_b)^2E_{ab}}{\sum_{a<b}(\beta_a-\beta_b)^2},
\qquad
E_{ab}=-\frac{y_a-y_b}{\beta_a-\beta_b},
$$

where pairs with equal temperatures have zero weight and are omitted. Integration of the slope between two different temperatures gives

$$
E_{ab}=E_D-\frac{1}{\beta_a-\beta_b}\int_{\beta_b}^{\beta_a}\langle\varepsilon\rangle\,d\beta .
$$

Each $E_{ab}$ is $E_D$ minus a positive average. The fitted energy is a weighted mean of the $E_{ab}$ with non-negative weights, so it too lies below $E_D$. It lies between the local slope energies at the hottest and the coldest temperature of the fit.

## The intercept and the one-temperature energy

The straight line that touches the curve at a chosen $\beta$ has slope energy $E_s$. Write its intercept as $\ln B-\ln g_{\rm app}$. Equality of line and curve at the point of contact requires

$$
-\beta E_s-\ln g_{\rm app}=-\beta E_D-\ln g_{\rm eff},
$$

and therefore

$$
g_{\rm app}=g_{\rm eff}\,e^{\beta\langle\varepsilon\rangle}.
$$

This quantity is an entropy factor. A single state of level $i$ has probability $P_i=e^{-\beta\varepsilon_i}/(g_+g_{\rm eff})$ in a neutral centre, so that

$$
-\sum_i g_iP_i\ln P_i=\ln(g_+g_{\rm eff})+\beta\langle\varepsilon\rangle=\ln(g_+g_{\rm app}).
$$

The lowered slope energy is thus accompanied by an apparent degeneracy ratio above $g_{\rm eff}$.

The sign of the bias changes if the prefactor is held fixed. Suppose that $N_c$ is known, the degeneracy ratio is set to its ground-level value $g_0/g_+$, and an energy $E_1$ is computed from $K$ at one temperature. Then

$$
E_1=-kT\ln\frac{Kg_0}{N_cg_+}
=E_D+kT\ln\frac{g_+g_{\rm eff}}{g_0}>E_D .
$$

The inequality follows because $g_+g_{\rm eff}$ contains $g_0$ and further positive terms. A slope with free intercept underestimates $E_D$, whereas a one-temperature value with the ground-level degeneracy overestimates it.

## Donors on the inequivalent sites of 6H-SiC

The double layers of 6H-SiC repeat in the order ABCACB. A layer is called hexagonal, $h$, if its two neighbouring layers carry the same letter, and quasi-cubic, $k$, if they carry different letters. The sequence is then $hkkhkk$. Of the two $k$ layers between successive $h$ layers, one follows an $h$ layer along the polar axis and the other precedes one. They form the classes $k_1$ and $k_2$. Each of the three classes contains two of the six layers.

Take nitrogen donors distributed at random over one sublattice. Each class $j$ then has concentration $N_j=N_D/3$, where $N_D$ is the total. Every class has its own energy $E_j$, its own excited levels and its own constant $K_j$, to which the preceding results apply separately.

Let $N_A<N_D$ be the concentration of compensating acceptors, all ionised. The ionised fraction of class $j$ is $p_j=K_j/(K_j+n)$, and charge neutrality reads

$$
n+N_A=\sum_jN_jp_j .
$$

An analysis that assumes one donor level uses $N^+=n+N_A$ and $N^0=N_D-N_A-n$ to form

$$
K_{\rm app}=\frac{n(n+N_A)}{N_D-N_A-n}.
$$

Its slope follows from two differentials. The first comes from neutrality. Since $dp_j=p_j(1-p_j)(d\ln K_j-d\ln n)$, setting $w_j=N_jp_j(1-p_j)$ and $W=\sum_jw_j$ gives

$$
d\ln n=\frac{\sum_jw_j\,d\ln K_j}{W+n}.
$$

The second comes from the definition of $K_{\rm app}$ at constant $N_D$ and $N_A$:

$$
d\ln K_{\rm app}=\left(1+\frac{n}{N^+}+\frac{n}{N^0}\right)d\ln n
=\left(1+\frac{n}{W_0}\right)d\ln n,\qquad W_0=\frac{N^+N^0}{N_D}.
$$

Combining them, and writing $\langle X\rangle_w=\sum_jw_jX_j/W$ for an average over classes, gives

$$
d\ln K_{\rm app}=C\,\langle d\ln K\rangle_w,\qquad
C=\frac{W(W_0+n)}{W_0(W+n)} .
$$

For each class, $d\ln K_j=-(E_j-\langle\varepsilon\rangle_j)\,d\beta+\tfrac32\,d\ln T$, and $d\ln T=-kT\,d\beta$. Subtracting $\tfrac32\,d\ln T$ from $d\ln K_{\rm app}$ and dividing by $-d\beta$ yields

$$
E_{\rm app}=C\left(M+\tfrac32kT\right)-\tfrac32kT,\qquad
M=\big\langle E_j-\langle\varepsilon\rangle_j\big\rangle_w .
$$

The factor $C$ cannot exceed 1. The mean ionised fraction is $\bar p=N^+/N_D$, so

$$
W_0-W=N_D\left(\overline{p^2}-\bar p^{\,2}\right)\ge0,
\qquad
1-C=\frac{n(W_0-W)}{W_0(W+n)}\ge0 ,
$$

where bars denote averages over donors. Since $M>0$, it follows that $E_{\rm app}\le M$. The total shift below the average ground-state energy $\langle E\rangle_w$ separates into two non-negative parts:

$$
\langle E\rangle_w-E_{\rm app}=C\,\big\langle\langle\varepsilon\rangle_j\big\rangle_w
+(1-C)\left(\langle E\rangle_w+\tfrac32kT\right).
$$

The first part, the excited-state term, contains the mean excitation energies. The second, the unequal-ionisation term, vanishes when all classes are equally ionised. If all classes have the same $K_j$, then all $p_j$ are equal, $C=1$ and the single-class result is recovered.

## Numerical illustration

Consider a model of nitrogen-doped 6H-SiC at 200 K with $N_D$ = 10¹⁷ cm$^{-3}$ and $N_A$ = 10¹⁶ cm$^{-3}$. The following parameters are assumed and are not measured properties of the material:

- The density-of-states mass is 2 free-electron masses.
- The ionised donor has $g_+=1$. Every neutral donor has a ground level of degeneracy 2 and one excited level of degeneracy 4.
- The ground-state energies $E_j$ and excitation energies $\varepsilon_1$ are those in the second and third columns of the table.

The remaining columns follow from the formulas above. All energies are in meV.

| Class | $E_j$ | $\varepsilon_1$ | $g_{\rm eff}$ | $\langle\varepsilon\rangle_j$ | $E_s$ | $g_{\rm app}$ | $E_1$ |
|---|---|---|---|---|---|---|---|
| $h$ | 80 | 15 | 3.68 | 6.84 | 73.2 | 5.46 | 90.5 |
| $k_1$ | 140 | 50 | 2.22 | 4.95 | 135 | 2.96 | 142 |
| $k_2$ | 150 | 60 | 2.12 | 3.48 | 147 | 2.60 | 151 |

In this model the $h$ class has the smallest excitation energy and the largest bias. Its slope energy is 73.2 meV, compared with a ground-state energy of 80 meV.

For the three classes together, $N_c$ = 3.86 × 10¹⁹ cm$^{-3}$, and the neutrality condition gives $n$ = 2.57 × 10¹⁶ cm$^{-3}$. The ratio $n/N_c$ is 6.65 × 10⁻⁴. The ionised fractions are 0.798 for $h$, 0.167 for $k_1$ and 0.105 for $k_2$, which lead to $C$ = 0.718.

The weighted ground-state energy is $\langle E\rangle_w$ = 118 meV. In the decomposition above, the excited-state term is 3.86 meV and the unequal-ionisation term is 40.5 meV. The single-level analysis therefore returns

$$
E_{\rm app}=\langle E\rangle_w-C\,\big\langle\langle\varepsilon\rangle_j\big\rangle_w-(1-C)\left(\langle E\rangle_w+\tfrac32kT\right),
$$

which is 73.5 meV. In this model the apparent energy lies below even the smallest of the three ground-state ionisation energies.